# Why a Linear Shift in Strained Silicon Does Not Prove Pockels: test program

```python
"""
Result under test: a silicon film with NO second-order susceptibility, under a
cladding with fixed positive interface charge, has a nearly linear gate-voltage
response of its guided index, caused by mobile carriers:
  d n_eff/dV = -(A_e C/e) (1 - d phi_s/dV) [w(0) + w'(0) x0].
A_e: Drude index change per electron density; C: cladding capacitance per area;
w: modal weight; x0: mean depth of added electrons; phi_s: surface potential.
The direct side solves Poisson's equation and the TE mode through the full stack.
SI units are used internally. Material parameters are rough typical inputs.
Carrier shifts and loss use simple Drude masses. Measured silicon coefficients
lower the electron slope by about a quarter, make the hole side the steeper one,
and reverse the sign of the undoped odd/even ratio.
"""
import cmath
from types import SimpleNamespace
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad
from scipy.linalg import eigh_tridiagonal, solve_banded
from scipy.optimize import brentq
from scipy.special import ai_zeros, airy

e, eps0, m0 = sc.e, sc.epsilon_0, sc.m_e
wavelength = 1550e-9
k0 = 2 * np.pi / wavelength
omega = sc.c * k0
T = 300.0
thermal = sc.k * T / e
intrinsic = 1e16
doping = 1e21
fixed_charge = e * 1e16
m_t, m_l, m_h = 0.19, 0.92, 0.39
m_e = 3 / (2 / m_t + 1 / m_l)      # conductivity mass of six equal valleys
mobility = 0.05

# Order: top oxide, nitride, silicon, buried oxide
thickness = np.array([700e-9, 300e-9, 220e-9, 2000e-9])
eps_static = np.array([3.9, 7.5, 11.7, 3.9])
n_optical = np.array([1.444, 2.0, 3.48, 1.444])
n_si = n_optical[2]
C = eps0 / np.sum(thickness[:2] / eps_static[:2])
C_box = eps0 * eps_static[3] / thickness[3]


def make_mesh(refinement):
    points, kind = [0.0], []
    for layer, cells in enumerate([140, 100, 400, 400]):
        count = int(round(cells * refinement))
        u = np.arange(1, count + 1) / count
        if layer == 2:
            u = np.expm1(3 * u) / np.expm1(3)
        start = points[-1]
        points.extend(start + thickness[layer] * u)
        kind.extend([layer] * count)
    x, kind = np.array(points), np.array(kind)
    h = np.diff(x)

    def to_nodes(values):
        nodal = np.zeros(len(x))
        nodal[:-1] += values / 2
        nodal[1:] += values / 2
        return nodal

    silicon = np.flatnonzero(kind == 2)
    return SimpleNamespace(
        x=x, h=h, kind=kind, volume=to_nodes(h),
        si_volume=to_nodes(h * (kind == 2)),
        optical=to_nodes(h * n_optical[kind] ** 2),
        top=silicon[0], back=silicon[-1] + 1, silicon=silicon)


def carriers(mesh, phi, n_i=intrinsic, phi_t=thermal):
    inside = mesh.si_volume > 0
    scaled = np.where(inside, phi, 0.0) / phi_t
    return n_i * np.exp(scaled) * inside, n_i * np.exp(-scaled) * inside


def potential(mesh, gate, fixed=fixed_charge, acceptors=doping,
              n_i=intrinsic, phi_t=thermal):
    """Newton solution; gate at left, grounded substrate at right."""
    stiff = eps0 * eps_static[mesh.kind] / mesh.h
    phi = np.zeros(len(mesh.x))
    left = mesh.x <= mesh.x[mesh.top]
    phi[left] = gate * (1 - mesh.x[left] / mesh.x[mesh.top])
    for _ in range(600):
        n, p = carriers(mesh, phi, n_i, phi_t)
        charge = e * mesh.si_volume * (p - n - acceptors)
        charge[mesh.top] += fixed
        residual = np.diff(stiff * np.diff(phi)) + charge[1:-1]
        bands = np.zeros((3, len(phi) - 2))
        bands[0, 1:] = stiff[1:-1]
        bands[2, :-1] = stiff[1:-1]
        bands[1] = (-stiff[1:] - stiff[:-1]
                    - (e * mesh.si_volume * (n + p) / phi_t)[1:-1])
        step = solve_banded((1, 1), bands, -residual)
        phi[1:-1] += np.clip(step, -0.1, 0.1)
        if np.max(np.abs(step)) < 1e-9:
            return phi
    raise RuntimeError("Poisson iteration did not converge")


def optical_mode(mesh, delta_eps=0.0):
    """Fundamental TE mode, with zero field at both outer boundaries."""
    eps_integral = (mesh.optical + delta_eps * mesh.si_volume)[1:-1]
    volume, inverse_h = mesh.volume[1:-1], 1 / mesh.h
    diagonal = (eps_integral
                - (inverse_h[1:] + inverse_h[:-1]) / k0**2) / volume
    off = inverse_h[1:-1] / (k0**2 * np.sqrt(volume[1:] * volume[:-1]))
    last = len(diagonal) - 1
    _, vector = eigh_tridiagonal(diagonal, off, select="i",
                                select_range=(last, last))
    field = np.zeros(len(mesh.x))
    field[1:-1] = vector[:, 0] / np.sqrt(volume)
    norm = np.sum(mesh.volume * field**2)
    square = (np.sum(eps_integral * field[1:-1]**2)
              - np.sum(np.diff(field)**2 / mesh.h) / k0**2) / norm
    return np.sqrt(square), field / np.sqrt(norm)


def carrier_index(mesh, gate, fixed=fixed_charge, acceptors=doping,
                  n_i=intrinsic, phi_t=thermal, electron_mass=m_e,
                  hole_mass=m_h):
    phi = potential(mesh, gate, fixed, acceptors, n_i, phi_t)
    n, p = carriers(mesh, phi, n_i, phi_t)
    change = -e**2 / (eps0 * m0 * omega**2) * (
        n / electron_mass + p / hole_mass)
    return optical_mode(mesh, change)[0]


def slope(mesh, gate=0.0, step=2.0, **options):
    return (carrier_index(mesh, gate + step, **options)
            - carrier_index(mesh, gate - step, **options)) / (2 * step)


mesh = make_mesh(1.0)
n_eff, mode_field = optical_mode(mesh)


# Mode solver against analytic propagation through uniform layers
def boundary_value(index):
    value, derivative = 0j, 1 + 0j
    for d, n_layer in zip(thickness, n_optical):
        q = k0 * cmath.sqrt(n_layer**2 - index**2)
        value, derivative = (
            value * cmath.cos(q * d) + derivative * cmath.sin(q * d) / q,
            -q * value * cmath.sin(q * d) + derivative * cmath.cos(q * d))
    return value.real


n_analytic = brentq(boundary_value, n_eff - 0.01, n_eff + 0.01)
assert abs(n_eff - n_analytic) < 2e-4

weight = n_si / n_eff * mode_field**2
top, back = mesh.top, mesh.back
weight_surface = weight[top]
field_derivative = (mode_field[top + 1] - mode_field[top]) / mesh.h[top]
weight_gradient = 2 * weight_surface * field_derivative / mode_field[top]
confinement = np.sum(weight * mesh.si_volume)

# Lumped charge balance against the spatial solution
for gate in (-80.0, 0.0, 30.0):
    phi = potential(mesh, gate)
    n, p = carriers(mesh, phi)
    direct = e * np.sum(mesh.si_volume * (n - p + doping))
    lumped = fixed_charge + C * (gate - phi[top]) - C_box * phi[back]
    assert abs(direct / lumped - 1) < 1e-5

phi_zero = potential(mesh, 0.0)
n_zero, p_zero = carriers(mesh, phi_zero)
sheet_electrons = np.sum(n_zero * mesh.si_volume)
A_e = e**2 / (2 * n_si * eps0 * m_e * m0 * omega**2)
A_h = A_e * m_e / m_h
drive_charge = fixed_charge - C * phi_zero[top]
x0 = 2 * eps0 * eps_static[2] * thermal / drive_charge
surface_rate = 2 * thermal / (fixed_charge / C - phi_zero[top])
phi_plus, phi_minus = potential(mesh, 2.0), potential(mesh, -2.0)
surface_direct = (phi_plus[top] - phi_minus[top]) / 4
assert abs(surface_direct / surface_rate - 1) < 0.05
added = (carriers(mesh, phi_plus)[0] - carriers(mesh, phi_minus)[0])
added *= mesh.si_volume
depth_direct = np.sum(added * (mesh.x - mesh.x[top])) / np.sum(added)
assert abs(depth_direct / x0 - 1) < 0.05

S = slope(mesh)
S_formula = -A_e * C / e * (1 - surface_rate) * (
    weight_surface + weight_gradient * x0)
assert abs(S / S_formula - 1) < 0.02
coarse_slope = slope(make_mesh(0.5))
mesh_shift = 100 * abs(coarse_slope / S - 1)
assert mesh_shift < 1.0

# Linear range, and comparison with the uncharged film
deviations = []
for limit in (10, 30):
    volts = np.linspace(-limit, limit, 13)
    indices = np.array([carrier_index(mesh, v) for v in volts])
    shifts = indices - indices[6]
    fit = np.polyval(np.polyfit(volts, shifts, 1), volts)
    deviations.append(100 * np.max(np.abs(shifts - fit)) / np.ptp(shifts))
    if limit == 10:
        charged_minus, charged_plus = shifts[0], shifts[-1]
assert deviations[0] < 1.0
assert charged_minus > 0 > charged_plus

base = carrier_index(mesh, 0, fixed=0)
plain_plus = carrier_index(mesh, 10, fixed=0) - base
plain_minus = carrier_index(mesh, -10, fixed=0) - base
plain_slope = slope(mesh, step=0.2, fixed=0)
assert plain_plus < 0 and plain_minus < 0 and plain_slope > 0


def odd_even(electron_mass, hole_mass):
    values = [carrier_index(mesh, v, fixed=0, acceptors=0,
                            electron_mass=electron_mass,
                            hole_mass=hole_mass) for v in (-10, 0, 10)]
    return (values[2] - values[0]) / (values[2] + values[0] - 2 * values[1])


parity_ratio = odd_even(m_e, m_h)
assert abs(odd_even(m_e, m_e)) < 1e-3
assert abs(parity_ratio - (m_h - m_e) / (m_h + m_e)) < 0.005

# Turnover and the slope on its hole-rich side
turn_formula = -fixed_charge / C
scan = np.arange(turn_formula - 4, turn_formula + 4.01, 0.25)
turn_direct = scan[np.argmax([carrier_index(mesh, v) for v in scan])]
assert abs(turn_direct - turn_formula) < 2.0
hole_slope = slope(mesh, gate=2 * turn_formula)
slope_ratio = hole_slope / S
assert abs(slope_ratio + m_e / m_h) < 0.02

# Nominal field of an insulating film and the apparent susceptibility
field_per_volt = 1 / (eps_static[2] * np.sum(thickness / eps_static))
bare = potential(mesh, 1.0, fixed=0, acceptors=0, n_i=0)
bare_field = (bare[top] - bare[back]) / thickness[2]
assert abs(bare_field / field_per_volt - 1) < 1e-6
chi2 = n_si * S / (confinement * field_per_volt)
pockels_index = optical_mode(mesh, 2 * chi2 * field_per_volt * 10)[0]
assert abs((pockels_index - n_eff) / (10 * S) - 1) < 0.01

# Actual screened field: Pockels contribution, and the size of the Kerr term
# estimated with the formula for parallel fields
elements = mesh.silicon
weight_mid = (weight[elements] + weight[elements + 1]) / 2


def field_overlap(phi, power):
    field = -np.diff(phi)[elements] / mesh.h[elements]
    return np.sum(weight_mid * field**power * mesh.h[elements])


pockels_screened = chi2 / n_si * (
    field_overlap(phi_plus, 1) - field_overlap(phi_minus, 1)) / 4
pockels_percent = 100 * abs(pockels_screened / S)
chi3 = 2.5e-19
kerr_slope = 3 * chi3 / (2 * n_si) * (
    field_overlap(phi_plus, 2) - field_overlap(phi_minus, 2)) / 4
kerr_percent = 100 * abs(kerr_slope / S)
assert pockels_percent < 10 and kerr_percent < 5

# Drude expansion against the complex square root. Measured free-carrier
# absorption in silicon is roughly ten times the Drude loss found here.
tau = mobility * m_e * m0 / e
test_density = 5e24
eps_drude = n_si**2 - test_density * e**2 / (
    eps0 * m_e * m0 * omega * (omega + 1j / tau))
n_complex = np.sqrt(eps_drude)
delta_n = n_complex.real - n_si
assert abs(delta_n / (-A_e * test_density) - 1) < 0.01
assert abs(n_complex.imag / abs(delta_n) * omega * tau - 1) < 0.01
loss_change = (2 * k0 * abs(charged_plus) / (omega * tau)
               * 10 / np.log(10) / 100)

# Lateral charging: electron contact at one end, blocked far end.
# Only the cladding capacitance C is included; the grounded substrate adds C_box,
# which lowers the relaxation frequency to about 21 GHz.
length = 5e-6
sheet_resistance = 1 / (e * mobility * sheet_electrons)
rate = (np.pi / (2 * length))**2 / (sheet_resistance * C)
cells = 200
dx = length / cells
conductance = 1 / (sheet_resistance * dx)
diagonal = np.full(cells, 2 * conductance)
diagonal[0], diagonal[-1] = 3 * conductance, conductance
rates = eigh_tridiagonal(diagonal / (C * dx),
                         np.full(cells - 1, -conductance / (C * dx)),
                         eigvals_only=True, select="i", select_range=(0, 0))
assert abs(rates[0] / rate - 1) < 0.01

# Sizes of neglected effects. The Airy depth is for one level in the unscreened
# surface field; self-consistent subbands put added electrons nearer 5 nm deep.
extreme = potential(mesh, -80.0)
extreme_field = np.abs(np.diff(extreme) / mesh.h)
oxide_field = np.max(extreme_field[mesh.kind == 0])
nitride_field = np.max(extreme_field[mesh.kind == 1])
surface_field = drive_charge / (eps0 * eps_static[2])
airy_length = (sc.hbar**2 / (2 * m_l * m0 * e * surface_field))**(1 / 3)
root = ai_zeros(1)[0][0]
norm = quad(lambda z: airy(z + root)[0]**2, 0, 15)[0]
mean = quad(lambda z: z * airy(z + root)[0]**2, 0, 15)[0] / norm
quantum_depth = mean * airy_length
quantum_percent = 100 * weight_gradient / weight_surface * quantum_depth
trap_percent = 100 * e * 1e15 * surface_direct / C
hot = 350.0
hot_intrinsic = intrinsic * (hot / T)**1.5 * np.exp(
    -1.12 * e / (2 * sc.k) * (1 / hot - 1 / T))
hot_slope = slope(mesh, n_i=hot_intrinsic, phi_t=sc.k * hot / e)


def show(label, value, unit="", digits=4):
    print(f"{label}: {value:.{digits}g} {unit}".rstrip())


show("Wavelength", wavelength * 1e9, "nm")
show("Temperature", T, "K")
print("Oxide/nitride/silicon/buried oxide:",
      "/".join(f"{d * 1e9:.0f}" for d in thickness), "nm")
print("Static permittivities:", *eps_static)
print("Optical indices:", *n_optical)
show("Fixed charge density", fixed_charge / e / 1e4, "cm^-2")
show("Acceptor density", doping / 1e6, "cm^-3")
show("Intrinsic density", intrinsic / 1e6, "cm^-3")
show("Electron conductivity mass", m_e, "m0")
show("Hole conductivity mass", m_h, "m0")
show("Cladding capacitance", C * 1e5, "nF/cm2")
show("Unperturbed mode index", n_eff, digits=6)
show("Mode index, analytic layers", n_analytic, digits=6)
show("Modal weight at interface", weight_surface * 1e-6, "um^-1")
show("Weighted silicon confinement", confinement)
show("Electron index coefficient A_e", A_e * 1e6, "cm3")
show("Hole index coefficient A_h", A_h * 1e6, "cm3")
show("Electron sheet density at 0 V", sheet_electrons / 1e4, "cm^-2")
show("Surface potential at 0 V", phi_zero[top], "V")
show("Surface potential slope", surface_direct * 1e3, "mV/V")
show("Added-electron depth, direct", depth_direct * 1e9, "nm")
show("Added-electron depth, formula", x0 * 1e9, "nm")
show("Index slope, direct", S * 1e6, "1e-6/V")
show("Index slope, formula", S_formula * 1e6, "1e-6/V")
show("Half-mesh slope shift", mesh_shift, "%", 2)
show("Line deviation/full span, +/-10 V", deviations[0], "%", 3)
show("Line deviation/full span, +/-30 V", deviations[1], "%", 3)
show("Charged film shift at -10 V", charged_minus * 1e6, "1e-6")
show("Charged film shift at +10 V", charged_plus * 1e6, "1e-6")
show("Uncharged film shift at -10 V", plain_minus * 1e6, "1e-6")
show("Uncharged film shift at +10 V", plain_plus * 1e6, "1e-6")
show("Uncharged film slope at 0 V", plain_slope * 1e6, "1e-6/V")
show("Undoped uncharged odd/even ratio", parity_ratio)
show("Turnover, -Qf/C", turn_formula, "V")
show("Turnover, direct scan (0.25 V step)", turn_direct, "V")
show("Hole-side/electron-side slope", slope_ratio)
show("Nominal silicon field per volt", field_per_volt * 1e-5, "kV/cm/V")
show("Apparent chi2", chi2 * 1e12, "pm/V")
show("Screened Pockels/carrier slope", pockels_percent, "%", 3)
show("Assumed silicon chi3", chi3, "m2/V2")
show("Kerr/carrier slope", kerr_percent, "%", 3)
show("Assumed electron mobility", mobility * 1e4, "cm2/Vs")
show("Simple Drude loss change, 0 to +10 V", loss_change, "dB/cm", 3)
show("Lateral contact distance", length * 1e6, "um")
show("Electron sheet resistance", sheet_resistance / 1e3, "kohm/sq")
show("Lateral relaxation frequency, cladding C only", rate / (2 * np.pi) / 1e9, "GHz")
show("Oxide field at -80 V", oxide_field * 1e-8, "MV/cm", 3)
show("Nitride field at -80 V", nitride_field * 1e-8, "MV/cm", 3)
show("Silicon surface field at 0 V", surface_field * 1e-8, "MV/cm", 3)
show("Film band bending at 0 V", phi_zero[top] - phi_zero[back], "eV", 3)
show("Surface density/2.8e19 cm^-3", n_zero[top] / 2.8e25, "", 3)
show("Single-level Airy depth, unscreened field", quantum_depth * 1e9, "nm", 3)
show("Weight change over that depth", quantum_percent, "%", 3)
show("Slope rise bound, in-plane mass", 100 * (m_e / m_t - 1), "%", 3)
show("Trap share for 1e11 cm^-2 eV^-1", trap_percent, "%", 3)
show("Slope change at 350 K", 100 * (hot_slope / S - 1), "%", 3)
print("done: every assertion held")
```

Output:

```
Wavelength: 1550 nm
Temperature: 300 K
Oxide/nitride/silicon/buried oxide: 700/300/220/2000 nm
Static permittivities: 3.9 7.5 11.7 3.9
Optical indices: 1.444 2.0 3.48 1.444
Fixed charge density: 1e+12 cm^-2
Acceptor density: 1e+15 cm^-3
Intrinsic density: 1e+10 cm^-3
Electron conductivity mass: 0.2583 m0
Hole conductivity mass: 0.39 m0
Cladding capacitance: 4.034 nF/cm2
Unperturbed mode index: 2.88781
Mode index, analytic layers: 2.88788
Modal weight at interface: 2.563 um^-1
Weighted silicon confinement: 0.9518
Electron index coefficient A_e: 1.199e-21 cm3
Hole index coefficient A_h: 7.939e-22 cm3
Electron sheet density at 0 V: 9.621e+11 cm^-2
Surface potential at 0 V: 0.5038 V
Surface potential slope: 1.32 mV/V
Added-electron depth, direct: 3.312 nm
Added-electron depth, formula: 3.386 nm
Index slope, direct: -0.8138 1e-6/V
Index slope, formula: -0.8167 1e-6/V
Half-mesh slope shift: 0.009 %
Line deviation/full span, +/-10 V: 0.202 %
Line deviation/full span, +/-30 V: 1.02 %
Charged film shift at -10 V: 8.196 1e-6
Charged film shift at +10 V: -8.096 1e-6
Uncharged film shift at -10 V: -6.831 1e-6
Uncharged film shift at +10 V: -8.372 1e-6
Uncharged film slope at 0 V: 0.7873 1e-6/V
Undoped uncharged odd/even ratio: 0.2031
Turnover, -Qf/C: -39.72 V
Turnover, direct scan (0.25 V step): -38.72 V
Hole-side/electron-side slope: -0.6626
Nominal silicon field per volt: 1.138 kV/cm/V
Apparent chi2: -26.15 pm/V
Screened Pockels/carrier slope: 3.5 %
Assumed silicon chi3: 2.5e-19 m2/V2
Kerr/carrier slope: 0.719 %
Assumed electron mobility: 500 cm2/Vs
Simple Drude loss change, 0 to +10 V: 0.0319 dB/cm
Lateral contact distance: 5 um
Electron sheet resistance: 12.97 kohm/sq
Lateral relaxation frequency, cladding C only: 30.01 GHz
Oxide field at -80 V: 0.929 MV/cm
Nitride field at -80 V: 0.483 MV/cm
Silicon surface field at 0 V: 0.153 MV/cm
Film band bending at 0 V: 0.209 eV
Surface density/2.8e19 cm^-3: 0.104
Single-level Airy depth, unscreened field: 2.17 nm
Weight change over that depth: 3.67 %
Slope rise bound, in-plane mass: 36 %
Trap share for 1e11 cm^-2 eV^-1: 0.524 %
Slope change at 350 K: 0.768 %
done: every assertion held
```
